# Field Needed to Move a Rigid Domain Wall Through a Tapered Nanowire

## 1. What fixes the form of the law

A flat domain wall crosses a magnetic strip of width $w(x)$ and constant thickness $t$. The wall costs an energy $\sigma$ per unit area, taken independent of width. The domain on the left is magnetized along the applied field $H$, and the domain on the right against it. A positive field therefore pushes the wall to the right.

Both the wall energy and the field energy are proportional to $t$, so $t$ cannot enter their balance. Multiplying $w(x)$ by a constant multiplies both energies by that constant, so the absolute width cannot enter either. What remains of the local geometry at first order is $w'/w=(\ln w)'$, an inverse length. The ratio $\sigma/(\mu_0M_s)$, with $M_s$ the saturation magnetization, has the unit of field times length. Hence

$$
H=C\,\frac{\sigma}{\mu_0M_s}\frac{d\ln w}{dx},
$$

with $C$ a pure number.

Symmetry fixes the parity. Reflect the strip in $x$, then reverse the magnetization and the field. The original order of the domains returns, but $w'$ and $H$ have both changed sign. The balancing field is therefore odd in the slope and vanishes in a uniform strip. The energy balance below gives $C=1/2$.

## 2. Wall energy

Let $\theta$ be the angle between the magnetization and the field direction, so that $m_z=\cos\theta$ runs from $+1$ on the left to $-1$ on the right. In a uniform strip the energy per wall area is

$$
\int_{-\infty}^{\infty}\left(A\theta'^2+K\sin^2\theta\right)dx .
$$

Here $A$ is the exchange stiffness. $K$ is the effective perpendicular anisotropy, from which the thin-film demagnetizing term $\mu_0M_s^2/2$ has already been subtracted. The Euler–Lagrange equation is $A\theta''=K\sin\theta\cos\theta$. Multiplication by $2\theta'$ and integration give $A\theta'^2-K\sin^2\theta=0$; the constant is zero because both terms vanish inside the domains. On the rising branch,

$$
\theta'=\frac{\sin\theta}{\Delta},\qquad \Delta=\sqrt{A/K},\qquad
\cos\theta=-\tanh\frac{x-X}{\Delta},
$$

where $X$ is the wall centre. The two energy terms are equal, and $dx=\Delta\,d\theta/\sin\theta$, so

$$
\sigma=\int 2K\sin^2\theta\,dx
=2K\Delta\int_0^\pi\sin\theta\,d\theta=4K\Delta=4\sqrt{AK}.
$$

## 3. Balance and passage

The wall area is $t\,w(X)$. The Zeeman energy density is $-\mu_0M_sH$ on the left and $+\mu_0M_sH$ on the right. For a section between fixed ends $x_a$ and $x_b$,

$$
E(X)=\sigma t\,w(X)-\mu_0M_sHt\left[\int_{x_a}^{X}w\,dx-\int_X^{x_b}w\,dx\right].
$$

Moving $X$ adds area to the first integral and removes the same area from the second. Thus

$$
\frac{dE}{dX}=\sigma t\,w'-2\mu_0M_sHt\,w
=t\,w\left[\sigma(\ln w)'-2\mu_0M_sH\right].
$$

The factor 2 is the cost of reversing a moment instead of creating one. Setting the derivative to zero gives

$$
\boxed{H(X)=\frac{\sigma}{2\mu_0M_s}\frac{d\ln w}{dX}},\qquad
B=\mu_0H=\frac{\sigma}{2M_s}\frac{d\ln w}{dX}.
$$

This field holds the wall in balance at one place. To see whether the balance is stable, differentiate again. The term containing the derivative of $tw$ multiplies a bracket that is zero, leaving

$$
\frac{d^2E}{dX^2}=\sigma t\,w\,(\ln w)''.
$$

The wall is held where the logarithmic gradient increases along the path. As the field is raised slowly, the wall advances through such positions until it reaches a maximum of $(\ln w)'$. There the energy minimum disappears. Quasi-static passage through the whole remaining path requires a field above

$$
H_{\rm pass}=\frac{\sigma}{2\mu_0M_s}\max_{\text{path ahead}}(\ln w)',
$$

when this maximum is positive. A wall that starts beyond the largest maximum needs a smaller field. Towards the narrow end the wall energy falls, and within this model no driving field is needed; a field is needed to prevent the motion.

## 4. A wall of finite thickness

The wall samples the strip over a length of order $\Delta$. Keep the profile of section 2 rigid and define the sampled width

$$
\langle w\rangle(X)=\frac{1}{2\Delta}\int w(x)\,\mathrm{sech}^2\frac{x-X}{\Delta}\,dx .
$$

The weight is normalized because $\int\mathrm{sech}^2s\,ds=2$. Since $A\theta'^2+K\sin^2\theta=2K\,\mathrm{sech}^2[(x-X)/\Delta]$, the wall energy is $4K\Delta t\langle w\rangle=\sigma t\langle w\rangle$. In the Zeeman energy, $\partial_X\cos\theta=\Delta^{-1}\mathrm{sech}^2[(x-X)/\Delta]$, so its derivative is $-2\mu_0M_sHt\langle w\rangle$. The balance becomes

$$
H(X)=\frac{\sigma}{2\mu_0M_s}\frac{d\ln\langle w\rangle}{dX}.
$$

For a digitized outline, the average smooths the steps where they follow one another at distances of about $\Delta$ or less. An isolated step of height $h$ in the width still produces a false peak of about $h/(2\Delta w)$ in the logarithmic gradient, so a coarse outline should first be fitted by a smooth curve.

For a slowly varying width, expand $w(X+\Delta s)$ to second order. The odd term averages to zero. Integration by parts gives

$$
\frac12\int_{-\infty}^{\infty}s^2\mathrm{sech}^2s\,ds
=2\int_0^\infty s(1-\tanh s)\,ds
=\int_0^\infty\frac{v\,dv}{e^v+1}=\frac{\pi^2}{12},
$$

with $v=2s$. Hence $\langle w\rangle\simeq w+(\pi^2\Delta^2/24)w''$. Write $g=(\ln w)'$. Then $w''/w=g'+g^2$, and

$$
(\ln\langle w\rangle)'\simeq g+\frac{\pi^2\Delta^2}{24}(g''+2gg').
$$

At a maximum, $g'=0$ and the correction is $\pi^2\Delta^2g''/24$, which is negative.

**Does relaxation of the profile change this?** With magnetization uniform across the width, the equation in a varying strip is

$$
A(\theta''+g\theta')=K\sin\theta\cos\theta+\tfrac12\mu_0M_sH\sin\theta .
$$

For an exponential width, $g=1/L$ is constant. The profile with $\theta'=\sin\theta/\Delta$ satisfies $A\theta''=K\sin\theta\cos\theta$, and the remaining terms require $H=2A/(\mu_0M_s\Delta L)$. Since $A/\Delta=\sigma/4$, this is $H=\sigma/(2\mu_0M_sL)$. The boxed law then holds without an expansion in $\Delta/L$, inside this one-dimensional model, as long as $L>\Delta$. For a shorter $L$ the balancing field would exceed the anisotropy field $2K/(\mu_0M_s)$, and the domain opposed to it would be unstable against uniform rotation when its wide end is free, as in a real strip. Perturbations that vanish at the wide end have the gap $K(1-\Delta/2L)^2$ instead, which closes only at $L=\Delta/2$. A numerical solution with $L/\Delta=5$, in which the field was an unknown, differed from the law by $-0.002\,\%$.

Near a maximum, put $g=g_0+g''s^2/2$, where $s$ is now the distance from the peak. Let $\theta_0$ be the unperturbed profile, $\varphi$ its small change and $\delta H$ the change of field. To leading order in $g_0\Delta$,

$$
A\varphi''-K\cos(2\theta_0)\varphi
=\tfrac12\mu_0M_s\,\delta H\sin\theta_0-\tfrac12Ag''s^2\theta_0'.
$$

Multiply by $\theta_0'$ and integrate. The left side vanishes after two integrations by parts, because $\theta_0'$ solves the homogeneous equation. With $\sin\theta_0=\Delta\theta_0'$, the right side gives

$$
\delta H=\frac{A g''}{\mu_0M_s\Delta}\,\frac{\pi^2\Delta^2}{12}
=\frac{\sigma}{2\mu_0M_s}\,\frac{\pi^2\Delta^2}{24}\,g'' .
$$

Relaxation therefore leaves the leading correction at the peak unchanged.

## 5. A smooth taper in closed form

Take end widths $w_1<w_2$ and

$$
w=a+bu,\quad u=\tanh\frac{x}{\ell},\quad
a=\frac{w_1+w_2}{2},\quad b=\frac{w_2-w_1}{2}.
$$

Since $u'=(1-u^2)/\ell$, the gradient is $g=b(1-u^2)/[\ell(a+bu)]$. Setting $dg/du=0$ gives

$$
-2u(a+bu)-b(1-u^2)=0
\quad\Longrightarrow\quad bu^2+2au+b=0 .
$$

The product of the two roots is 1, so one lies inside $|u|<1$. It is $u_*=(-a+\sqrt{a^2-b^2})/b$. Because $a^2-b^2=w_1w_2$, the width at the peak is $a+bu_*=\sqrt{w_1w_2}$. Also $a-\sqrt{w_1w_2}=(\sqrt{w_2}-\sqrt{w_1})^2/2$, while $b=(\sqrt{w_2}-\sqrt{w_1})(\sqrt{w_2}+\sqrt{w_1})/2$. Therefore

$$
u_*=-\frac{\sqrt{w_2}-\sqrt{w_1}}{\sqrt{w_2}+\sqrt{w_1}},\qquad
g_{\max}=-\frac{2u_*}{\ell}.
$$

The second result follows by inserting $b(1-u_*^2)=-2u_*(a+bu_*)$ into $g$.

For a small width change, $g_{\max}\simeq(w_2-w_1)/(2w_1\ell)$. For $w_2/w_1\to\infty$ the formula tends to $2/\ell$. The slope at the peak then tends to $2\sqrt{w_1w_2}/\ell$, so the flat-wall assumption also requires $\sqrt{w_1w_2}\ll\ell$.

For the thickness correction, differentiate $\ell g(a+bu)=b(1-u^2)$ twice with respect to $u$. At the peak this gives $d^2g/du^2=-2b/(\ell w)$. Multiplication by $(u')^2$ and division by $g$ yield $g''/g=-2(1-u_*^2)/\ell^2$, so that

$$
\frac{\delta H}{H}=-\frac{\pi^2\Delta^2}{12\ell^2}(1-u_*^2).
$$

An abrupt width step shows where the rigid picture stops being useful. Averaging the step gives $\langle w\rangle=a+b\tanh(X/\Delta)$, which is the same taper with $\ell$ replaced by $\Delta$. The rigid model thus gives a finite field, but a real wall can bend at the step, so this value is not a reliable design number.

**Best taper of fixed length.** Over a section of length $S$ with end widths $w_a$ and $w_b$,

$$
\int_0^S(\ln w)'dx=\ln\frac{w_b}{w_a}.
$$

The maximum of the gradient cannot be below its mean, $S^{-1}\ln(w_b/w_a)$. For a smooth width profile the two are equal when the gradient is constant, which means an exponential taper. This minimizes the peak field for fixed ends, length and material, within the flat-wall law.

## 6. Worked example

The parameters are rough typical values for Ta/CoFeB/MgO films: $M_s=1.0$ MA/m, $A=15$ pJ/m, $K=0.25$ MJ/m³ and $t=1$ nm. The strip widens from 100 to 200 nm with $\ell=200$ nm. The material scales are

$$
\Delta=\sqrt{\frac{15\times10^{-12}}{0.25\times10^6}}\ \mathrm{m}=7.75\ \mathrm{nm},
\qquad \sigma=4K\Delta=7.75\ \mathrm{mJ/m^2},
$$

and $\sigma/(2M_s)=3873$ mT nm. The peak lies at $w=\sqrt{100\times200}=141.4$ nm, where

$$
g_{\max}=\frac{2}{200\ \mathrm{nm}}\,
\frac{\sqrt{200}-\sqrt{100}}{\sqrt{200}+\sqrt{100}}
=1.7157\times10^{-3}\ \mathrm{nm^{-1}} .
$$

Multiplication gives $B_{\rm pass}=6.645$ mT, or $H_{\rm pass}=5.29$ kA/m. The peak is at $x=-34.7$ nm, on the narrow side of the midpoint. At the midpoint the balancing field is 6.455 mT; at $x=-200$ and $+200$ nm it is 3.63 and 2.16 mT.

The 800 nm section centred on the midpoint has end widths of 101.8 and 198.2 nm. An exponential taper with these ends and this length needs

$$
B=3873\ \mathrm{mT\,nm}\times\frac{\ln(198.2/101.8)}{800\ \mathrm{nm}}=3.23\ \mathrm{mT},
$$

about half the field of the tanh taper.

A steeper taper, $\ell=80$ nm with the same end widths, tests the release. The law gives 16.61 mT. The relaxed one-dimensional wall has its peak field $0.736\,\%$ lower on the grid used ($0.734\,\%$ when the mesh is converged); the thickness formula predicts $0.748\,\%$. These tests keep the wall flat. At this steepness the curvature of section 7 lowers the peak by $4.3\,\%$, to 15.9 mT, which is more than the thickness correction, so they test the one-dimensional model and not a flexible wall. In an overdamped relaxation started at $-150$ nm, the wall was held at $-31$ nm when the field was 0.95 of the law's peak, and it passed through at 1.05. Without a field, a wall released at the midpoint had moved to $-184$ nm when the calculation stopped, in the direction of the narrow end.

## 7. What the flat-wall law leaves out

**Curvature.** A flexible thin wall meets a free edge at a right angle, since its end can slide along the edge. When a wall element moves outward by $\delta n$, it sweeps an area $\delta n$ per unit length, and its length grows by the fraction $\delta n/r$, where $r$ is the radius of curvature. Balance requires $\sigma/r=2\mu_0M_sH$. The wall is then an arc bulging towards the wide end. If each edge makes an angle $\phi$ with the axis, $\tan\phi=w'/2$ and $r=w/(2\sin\phi)$, so

$$
H=\frac{\sigma\sin\phi}{\mu_0M_sw}.
$$

Here $w$ is the width at the contact points. The flat-wall law has $\tan\phi$ in place of $\sin\phi$, so curvature multiplies it by $\cos\phi$. In the example $\phi=6.92^\circ$ at the peak, and the largest arc field is 6.60 mT, lower by $0.73\,\%$. The finite-thickness correction is $-0.12\,\%$.

**Stray field.** If the wall energy $E_w$ depends on width in another way than $\sigma tw$, the balance reads

$$
H=\frac{1}{2\mu_0M_st\,w}\frac{dE_w}{dX}.
$$

Write $E_w=\sigma tw+E_s(w)$. The part $E_s$ comes from magnetic charges $\pm M_sm_z$ on the top and bottom faces. Equal faces contribute $1/R$ and opposite faces $-1/\sqrt{R^2+t^2}$, where $R$ is the in-plane distance. Their energy is

$$
\frac{\mu_0M_s^2}{4\pi}\iint m_zm_z'\left[\frac1R-\frac1{\sqrt{R^2+t^2}}\right]d^2r\,d^2r' .
$$

Integration across a locally uniform strip, for two lines a distance $s$ apart, gives $G_w(s)=F(s)-F(\sqrt{s^2+t^2})$ with

$$
F(q)=2\int_0^w\frac{w-v}{\sqrt{q^2+v^2}}dv
=2\left[w\,\mathrm{arsinh}\frac wq-\sqrt{w^2+q^2}+q\right].
$$

The energy of the uniformly magnetized strip must be subtracted. The subtraction formula for tanh gives $1-\tanh p\tanh q=(\tanh q-\tanh p)\coth(q-p)$. With $p=x/\Delta$ and $q=(x+s)/\Delta$, integration over $x$ yields

$$
\int\left[\tanh\frac x\Delta\tanh\frac{x+s}{\Delta}-1\right]dx=-2s\coth\frac s\Delta .
$$

The local demagnetizing term already contained in $K$ contributes $-\mu_0M_s^2\Delta wt$ to the wall and must be removed. Thus

$$
E_s=\mu_0M_s^2\left[t\Delta w-\frac1\pi\int_0^\infty s\coth\frac s\Delta\,G_w(s)\,ds\right].
$$

At the peak width, $E_s/(wt)=-0.74$ mJ/m², about $-10\,\%$ of $\sigma$. The field depends on $dE_s/dw$, and its relative correction is larger, $-15\,\%$. The estimate at the original peak is 5.6 mT. It treats the strip as locally uniform, which overstates the effect because $w$ and $\ell$ are comparable here: the same charge integral taken over the actual taper gives $-13\,\%$ and 5.8 mT. Both values keep the wall profile fixed and omit charges from the in-plane magnetization, so they give the size of the effect and do not replace a full micromagnetic calculation.

**Chiral exchange.** An interfacial chiral exchange of strength $D$ contributes at most $|D|\int\theta'dx=\pi|D|$ per wall area. With a rough $D=0.05$ mJ/m², it lowers $\sigma$ by at most $2.0\,\%$. The bound grows in proportion to $|D|$ and reaches $20\,\%$ at $0.5$ mJ/m², so in a strongly chiral stack this term must be included in $\sigma$.

**Temperature.** Below the passage field, a barrier separates the stable position $X_s$ from the unstable one $X_u$:

$$
E_b=t\left[\sigma\{w(X_u)-w(X_s)\}-2\mu_0M_sH\int_{X_s}^{X_u}w\,dx\right].
$$

With an activated rate $f_0e^{-E_b/k_BT}$, release in a time $\tau$ is expected when $E_b=k_BT\ln(f_0\tau)$. For $T=300$ K, $\tau=1$ s and an assumed $f_0=10^9$ s⁻¹, the barrier is $20.7\,k_BT$. The rigid wall is then released at 4.7 mT, or 0.71 of the passage field. Raising or lowering $f_0$ by a factor of 100 lowers or raises this field by about 0.3 mT. The stray-field correction is not included in this number; with the barrier recomputed from the stray force in the actual taper, the release field is about 3.9 mT.

**Defects and use in a real track.** The parameters above describe the general regime of a CoFeB racetrack, not a particular film. Real tracks break the assumption of a uniform material with smooth edges. If defects add a uniform resisting pressure $2\mu_0M_sH_i$, the balance gives $H=H_i+\sigma(\ln w)'/(2\mu_0M_s)$. A rough intrinsic field $\mu_0H_i=2$ mT raises the required field from 6.6 to 8.6 mT, an increase of $30\,\%$. If the resistance varies along the strip and $H_i$ is its largest value, this sum is an upper limit, because the strongest defect need not lie where the taper field is largest. The intrinsic field depends on film quality, strip width, temperature and waiting time, and should be measured on a straight strip of the same film and similar width under the intended conditions. Edge roughness enters partly through $w(x)$: a variation $\delta\sin(2\pi x/\lambda)$ on a mean width $w_0$, with $\delta\ll w_0$, $2\pi\delta\ll\lambda$ and $\lambda\gg\Delta$, adds a logarithmic gradient of amplitude $2\pi\delta/(w_0\lambda)$. The average of section 4 multiplies it by $(\pi^2\Delta/\lambda)/\sinh(\pi^2\Delta/\lambda)$, which is 0.85 at $\lambda=10\Delta$ and 0.56 at $\lambda=5\Delta$, so the unreduced amplitude needs $\lambda\gg\pi^2\Delta$. Edges that meander in parallel leave $w$ unchanged, yet at short wavelengths they can still pin a flexible wall, because its two ends can settle separately. The flat-wall law does not contain this pinning.

For this example, stray fields and temperature lower the required field, while a uniform resisting pressure from defects raises it. The separate estimates should not be summed into a precise device value, because they alter the same energy barrier. The numerical output follows below.

## Calculated quantities

```
INPUTS (rough, Ta/CoFeB/MgO regime)
magnetization Ms = 1.00 MA/m
exchange stiffness A = 15.0 pJ/m
effective anisotropy K = 0.25 MJ/m3
thickness t = 1.0 nm
end widths w1, w2 = 100, 200 nm
taper length parameter ell = 200 nm
MAIN RESULT
wall parameter Delta = 7.746 nm
wall energy sigma = 7.746 mJ/m2
sigma/(2 Ms) = 3873.0 mT nm
x = -200.0 nm: w = 111.9 nm, (ln w)' = 0.938 1/um, B = 3.633 mT
x = -34.7 nm: w = 141.4 nm, (ln w)' = 1.716 1/um, B = 6.645 mT
x = 0.0 nm: w = 150.0 nm, (ln w)' = 1.667 1/um, B = 6.455 mT
x = 200.0 nm: w = 188.1 nm, (ln w)' = 0.558 1/um, B = 2.162 mT
passage field B = 6.645 mT
passage field H = 5.288 kA/m
comparison section length = 800 nm
its end widths = 101.8, 198.2 nm
exponential taper, same ends and length: B = 3.226 mT
CHECKS OF THE LAW
exponential strip, length/Delta = 5.0
relaxed field minus law, exponential = -0.002 %
steep taper ell = 80 nm, law = 16.612 mT
relaxed peak shift, steep = -0.736 %
predicted shift, steep = -0.748 %
wall centre at 0.95 of peak field = -31.2 nm (held)
wall centre at 1.05 of peak field = 129.0 nm (passed)
wall from x=0 without field ends at -183.6 nm
NEGLECTED EFFECTS IN THE EXAMPLE
finite wall thickness = -0.120 %
edge half-angle at peak = 6.92 deg
curved-wall peak field = 6.597 mT
curvature correction = -0.73 %
stray-field part of wall energy = -0.739 mJ/m2
stray-field correction to B = -15.4 %
B with stray-field correction = 5.62 mT
rough chiral exchange D = 0.05 mJ/m2
largest lowering of sigma by D = 2.0 %
temperature = 300 K, waiting time = 1 s
assumed attempt rate = 1.0e+09 1/s
wall energy step = 187.0 kT
barrier crossed in that time = 20.7 kT
thermal release field = 4.71 mT
thermal release / passage field = 0.708
rough intrinsic propagation field = 2.0 mT
passage plus intrinsic field = 8.64 mT
anisotropy field 2K/Ms = 500 mT
```
